# Axial Landau Levels of the Γ8 Valence Band for B along [001]

In GaAs and many other diamond and zinc-blende semiconductors the top of the valence band is a fourfold level, Γ8, whose states carry an effective angular momentum $J=3/2$. The spin-orbit splitting is taken to be large, so that the split-off band can be ignored at first. Let a field $B>0$ point along $z=[001]$, and count hole energies as positive, so that $H$ is minus the electron energy measured from the band edge. With $e>0$ and $\mathbf k=-i\nabla+e\mathbf A/\hbar$, the four-band Luttinger Hamiltonian is

$$H=\frac{\hbar^2}{2m_0}\Big[(\gamma_1+\tfrac52\gamma_2)k^2-2\gamma_2\sum_i k_i^2J_i^2-4\gamma_3\big(\{k_x,k_y\}\{J_x,J_y\}+\text{cyclic}\big)\Big]+2\mu_BB(\kappa J_z+qJ_z^3),$$

where $\{a,b\}=(ab+ba)/2$ and $\mu_B=e\hbar/2m_0$. Only states with $k_z=0$ are treated. In a bulk crystal each level found below is one point of a subband in $k_z$, which is taken up at the end of (g). Strain, inversion asymmetry and interactions between holes are left out. Define $l^2=\hbar/eB$ and $\hbar\omega_0=\hbar eB/m_0=\hbar^2/(m_0l^2)$. Then $2\mu_BB=\hbar\omega_0$.

## (a) Reduce $H$ at $k_z=0$ to terms in $k_\pm=k_x\pm ik_y$, and check the sign of $\kappa$.

**Solution.** Write $k_\parallel^2=k_x^2+k_y^2$. The identity $ab+cd=\frac12(a+c)(b+d)+\frac12(a-c)(b-d)$ gives

$$k_x^2J_x^2+k_y^2J_y^2=\tfrac12k_\parallel^2(J_x^2+J_y^2)+\tfrac12(k_x^2-k_y^2)(J_x^2-J_y^2).$$

Since $J_x^2+J_y^2=\frac{15}{4}-J_z^2$, the coefficient of $k_\parallel^2$ in the square bracket is

$$\gamma_1+\tfrac52\gamma_2-\gamma_2(\tfrac{15}4-J_z^2)=\gamma_1+\gamma_2(J_z^2-\tfrac54).$$

This equals $\gamma_1+\gamma_2$ for $J_z=\pm3/2$ and $\gamma_1-\gamma_2$ for $J_z=\pm1/2$.

For the remaining terms use

$$J_x^2-J_y^2=\tfrac12(J_+^2+J_-^2),\qquad \{J_x,J_y\}=\tfrac1{4i}(J_+^2-J_-^2),$$
$$k_x^2-k_y^2=\tfrac12(k_+^2+k_-^2),\qquad i\{k_x,k_y\}=\tfrac14(k_+^2-k_-^2).$$

They become

$$-\tfrac12\gamma_2(k_x^2-k_y^2)(J_+^2+J_-^2)+i\gamma_3\{k_x,k_y\}(J_+^2-J_-^2).$$

The factor multiplying $J_+^2$ is

$$-\tfrac14\gamma_2(k_+^2+k_-^2)+\tfrac14\gamma_3(k_+^2-k_-^2)=-\tfrac12\big[\bar\gamma k_-^2-\delta k_+^2\big],$$

with $\bar\gamma=(\gamma_2+\gamma_3)/2$ and $\delta=(\gamma_3-\gamma_2)/2$. The matrix elements of $J_+$ between successive states are $\sqrt3,2,\sqrt3$, so $J_+^2$ has the element $2\sqrt3$ both from $-1/2$ to $+3/2$ and from $-3/2$ to $+1/2$. Both couplings are therefore

$$\frac{\hbar^2}{2m_0}\big(-\sqrt3\big)\big[\bar\gamma k_-^2-\delta k_+^2\big].$$

The sign of the Zeeman term must agree with the order of the $k$ operators. From the definition of $\mathbf k$,

$$[k_x,k_y]=-\frac{ie}{\hbar}(\partial_xA_y-\partial_yA_x)=-\frac{i}{l^2}.$$

Consider the part of $H$ that comes from an s-like conduction band at height $E_g$. The state $J_z=3/2$ is $-(X+iY)\!\uparrow\!/\sqrt2$, and it couples to $S\!\uparrow$ with amplitude $-Pk_+/\sqrt2$, where $P^2=E_p\hbar^2/2m_0$. In second order the valence electron is pushed down, so the hole energy rises by

$$\frac{P^2}{2E_g}k_-k_+=\frac{\hbar^2}{2m_0}\frac{E_p}{2E_g}\Big(k_\parallel^2+\frac1{l^2}\Big),$$

because $k_-k_+=k_\parallel^2+i[k_x,k_y]$. In $H$ the same two terms read $\frac{\hbar^2}{2m_0}\big[(\gamma_1+\gamma_2)k_\parallel^2+3\kappa/l^2\big]$. The conduction band thus adds $E_p/2E_g$ to $\gamma_1+\gamma_2$ and $+E_p/6E_g$ to $\kappa$. A positive contribution to $\kappa$ goes with the plus sign in front of the Zeeman term.

## (b) Introduce oscillator operators. What does the axial approximation drop, and what is then conserved?

**Solution.** The commutator of the combinations is

$$[k_-,k_+]=i[k_x,k_y]-i[k_y,k_x]=2i[k_x,k_y]=\frac2{l^2}.$$

Hence $k_-=\sqrt2\,a/l$ and $k_+=\sqrt2\,a^\dagger/l$ with $[a,a^\dagger]=1$. With $N=a^\dagger a$,

$$k_\parallel^2=\tfrac12(k_+k_-+k_-k_+)=\frac1{l^2}(a^\dagger a+aa^\dagger)=\frac2{l^2}\big(N+\tfrac12\big).$$

The prefactor $\frac{\hbar^2}{2m_0}\cdot\frac2{l^2}$ is $\hbar\omega_0$. In this unit the diagonal part is

$$\big[\gamma_1+\gamma_2(J_z^2-\tfrac54)\big](N+\tfrac12)+\kappa J_z+qJ_z^3,$$

and the coupling that raises $J_z$ by two is $-\sqrt3\,[\bar\gamma a^2-\delta a^{\dagger2}]$.

The first part of the coupling raises $J_z$ by 2 and lowers $N$ by 2, so it conserves $F=N+J_z$. The second part raises both and changes $F$ by 4. Since $F$ generates joint rotations of $\mathbf k$ and $\mathbf J$ about $z$, averaging $H$ over all such rotations removes the second part and leaves the rest. This average is the axial approximation. It keeps $\gamma_2$ alone on the diagonal and $\bar\gamma$ in the coupling, and it is no approximation at $k_z=0$ if $\gamma_2=\gamma_3$.

## (c) Find the levels formed by two coupled components.

**Solution.** Let $\varphi_N$ be the oscillator states. The operator $a^2$ takes $\varphi_n$ to $\sqrt{n(n-1)}\,\varphi_{n-2}$, so for $n\ge2$ the space splits into two families of closed pairs:

- family A: $(+\tfrac32,\varphi_{n-2})$ with $(-\tfrac12,\varphi_n)$
- family B: $(+\tfrac12,\varphi_{n-2})$ with $(-\tfrac32,\varphi_n)$

Both blocks have the off-diagonal element $-\sqrt3\,\bar\gamma\sqrt{n(n-1)}$. Their diagonal elements, upper component first, are

$$A:\ (\gamma_1+\gamma_2)(n-\tfrac32)+\tfrac32\kappa+\tfrac{27}8q,\qquad(\gamma_1-\gamma_2)(n+\tfrac12)-\tfrac12\kappa-\tfrac18q,$$
$$B:\ (\gamma_1-\gamma_2)(n-\tfrac32)+\tfrac12\kappa+\tfrac18q,\qquad(\gamma_1+\gamma_2)(n+\tfrac12)-\tfrac32\kappa-\tfrac{27}8q.$$

Let $s=+1$ for A and $s=-1$ for B. Half the sum $M$ and half the difference $D$ (lower component minus upper) are

$$M=\gamma_1(n-\tfrac12)-s\gamma_2+s\big(\tfrac12\kappa+\tfrac{13}8q\big),\qquad D=\gamma_1-\kappa-\tfrac74q-s\gamma_2(n-\tfrac12).$$

For A, for example, the $\gamma_2$ terms of the sum are $(n-\frac32)-(n+\frac12)=-2$, and those of the difference are $-(n+\frac12)-(n-\frac32)=-(2n-1)$. The eigenvalues of a symmetric $2\times2$ matrix then give

$$\frac{E_\pm}{\hbar\omega_0}=M\pm\sqrt{D^2+3\bar\gamma^2n(n-1)},\qquad n\ge2.$$

## (d) Which states are missing from (c), and what are their energies? How do they fit the formula?

**Solution.** The pairs with $n\ge2$ contain every state with $J_z=+\frac32$ or $+\frac12$, but states with $J_z=-\frac12$ or $-\frac32$ only from $\varphi_2$ upwards. Four product states remain: $\varphi_0$ and $\varphi_1$ with each negative spin projection. Since $a^2\varphi_0=a^2\varphi_1=0$, they have no partner and are eigenstates by themselves:

$$E_{A,n}=(\gamma_1-\gamma_2)(n+\tfrac12)-\tfrac12\kappa-\tfrac18q\qquad(J_z=-\tfrac12),$$
$$E_{B,n}=(\gamma_1+\gamma_2)(n+\tfrac12)-\tfrac32\kappa-\tfrac{27}8q\qquad(J_z=-\tfrac32),$$

in units of $\hbar\omega_0$, for $n=0,1$. Every product state has now been used once, so the spectrum is complete. Reversing the field exchanges the roles of $k_+$ and $k_-$ and changes the sign of the Zeeman term; the uncoupled states then have positive $J_z$ and the same energies.

If $n=0$ or 1 is put into the formula of (c), the root reduces to $|D|$ and two values appear, $M+D$ and $M-D$. The lower diagonal element, which belongs to a real state, is $M+D$. When $D>0$ the plus root is therefore the physical one. The other value belongs to a component with oscillator index $-2$ or $-1$ and must be discarded. Because $n-\frac32=-[(1-n)+\frac12]$, the discarded value of family A at $n$ is minus the true level of family B at $1-n$, and conversely.

These levels are irregular in two ways. Each has a single spin projection, whereas the others are mixtures. And although they stand at the foot of the plus ladders, the steps between them are $\gamma_1-\gamma_2$ and $\gamma_1+\gamma_2$, set by the diagonal masses alone. A small oscillator index does not by itself make them lowest in energy; that depends on the parameters.

## (e) What do the ladders become at large $n$?

**Solution.** Put $u=n-\frac12$, so that $n(n-1)=u^2-\frac14$, and let $c=\gamma_1-\kappa-\frac74q$ and $R=\sqrt{\gamma_2^2+3\bar\gamma^2}$. The root is

$$\sqrt{(c-s\gamma_2u)^2+3\bar\gamma^2(u^2-\tfrac14)}=\sqrt{R^2u^2-2s\gamma_2cu+c^2-\tfrac34\bar\gamma^2}=Ru-\frac{s\gamma_2c}{R}+O(1/u).$$

The spacing of successive levels thus tends to $(\gamma_1\pm R)\hbar\omega_0$. At zero field the same axial matrix has diagonal elements proportional to $\gamma_1\pm\gamma_2$ and a coupling of modulus $\sqrt3\,\bar\gamma$, hence energies $(\gamma_1\pm R)\hbar^2k_\parallel^2/2m_0$. The spacings are therefore $\hbar eB/m_\pm$ with $m_\pm=m_0/(\gamma_1\pm R)$: the plus ladder belongs to light holes and the minus ladder to heavy holes. A positive heavy mass requires $\gamma_1>R$.

If instead $\bar\gamma\to0$ with $\gamma_2$ held fixed, all levels would be pure and spaced by $\gamma_1\pm\gamma_2$. The uncoupled levels keep these spacings whatever the value of $\bar\gamma$.

## (f) Evaluate the levels for bulk GaAs at 10 T.

**Solution.** Rough typical parameters are $\gamma_1=7.0$, $\gamma_2=2.1$, $\gamma_3=2.9$, $\kappa=1.2$, $q=0.02$, so $\bar\gamma=2.5$ and $\delta=0.4$. At 10 T, $l=8.11$ nm and $\hbar\omega_0=1.158$ meV. The uncoupled levels are

- A, $n=0$: $4.9\times0.5-0.6-0.0025=1.848$, or 2.14 meV
- A, $n=1$: $4.9\times1.5-0.6025=6.748$, or 7.81 meV
- B, $n=0$: $9.1\times0.5-1.8-0.0675=2.683$, or 3.11 meV
- B, $n=1$: $9.1\times1.5-1.8675=11.783$, or 13.64 meV

For $n=2$ in family B the diagonal elements are 3.053 and 20.883 and the coupling is $-6.124$. Then $M=11.968$, $D=8.915$ and

$$E_-=11.968-\sqrt{8.915^2+6.124^2}=1.152,$$

or 1.33 meV. This coupled level is the lowest one at $k_z=0$. Its weight on $(+\frac12,\varphi_0)$ is $\frac12(1+D/\sqrt{D^2+6.124^2})=0.91$. The diagonal energy of that component, 3.05, lies above both $n=0$ uncoupled levels, and level repulsion brings it below them. The order of the four lowest levels at $k_z=0$ is B2 (1.33), A0 (2.14), A2 (2.75) and B0 (3.11 meV).

The steps of the plus ladder in family A are 4.90, 8.94, 10.96 and 11.46, and in family B 9.10, 11.00, 11.48 and 11.63, approaching the light-hole value 11.81. The discarded roots are $-11.78$ and $-2.68$ for A and $-6.75$ and $-1.85$ for B, the negatives of the true levels of the other family, as (d) requires.

The formulas were tested against a diagonalization of the original $H$ on a real-space grid in Landau gauge, with $\gamma_2=\gamma_3=2.5$ and the other parameters unchanged. The 14 lowest levels agree to about $10^{-13}\,\hbar\omega_0$.

## (g) How well do the uncoupled levels survive outside the axial four-band model?

**Solution.** The dropped term $\sqrt3\,\delta a^{\dagger2}$ links $(-\frac12,\varphi_0)$ to $(+\frac32,\varphi_2)$, which is part of the A block with $n=4$. The squared element is $3\delta^2\times2=0.96$. That block has levels 7.95 and 38.12, with weights 0.4475 and 0.5525 on $(+\frac32,\varphi_2)$. Second-order perturbation theory gives

$$-0.96\Big(\frac{0.4475}{7.95-1.85}+\frac{0.5525}{38.12-1.85}\Big)=-0.085,$$

or $-0.098$ meV. Diagonalization with the full cubic term gives $-0.100$ meV. The same calculation shifts A1 by $-0.42$, B0 by $-0.27$ and B1 by $+0.55$ meV. B1 moves up because it couples to the B block with $n=5$, whose minus level, at 8.34, lies below it. Enlarging the oscillator basis from 40 to 60 states changes none of the computed warping shifts by more than about $10^{-13}$ meV. For the eight levels followed, the warped states keep a weight of at least 0.88 on their axial states, so the labels remain useful.

The split-off band has $J_z=\pm\frac12$. At $k_z=0$ the couplings within the valence bands are either quadratic in $k$ or, for the Zeeman terms, independent of it. Both kinds conserve the parity of $N$, and in the axial model they also conserve $F$. A partner of $(-\frac32,\varphi_n)$ would have to be $(+\frac12,\varphi_{n-2})$, which does not exist for $n=0,1$; both levels are untouched. For A1 a partner is allowed, and a splitting of 0.34 eV shifts it by $-0.03$ meV. One is allowed for A0 too, but its shift is below 0.0001 meV for these parameters.

A conduction band at 1.52 eV, with $E_p=26$ eV and the valence parameters reduced by its share, couples linearly in $k$. It reaches $(-\frac32,\varphi_1)$ through its spin-down state with $\varphi_0$, and B1 shifts by $-0.09$ meV. The level $(-\frac32,\varphi_0)$ has $F=-\frac32$, a value no other state of the axial eight-band model has, so it stays where it is.

For real GaAs, warping is the largest of these corrections. It moves the uncoupled levels by 4 to 9 % of their axial energies, and it raises the zero-field heavy-hole cyclotron mass from 0.457 to 0.484 $m_0$. Strain along [001] that splits the band edge by $\Delta_s$ adds $\frac12\Delta_s(J_z^2-\frac54)$ to $H$, apart from a shift common to all states. In the axial model the uncoupled levels then move rigidly by $\pm\Delta_s/2$, so a splitting of 1 meV moves them by 0.5 meV, nearly as much as the largest warping shift. With warping included they move somewhat less, because their states then contain other spin components. At 4.2 K the thermal energy is 0.36 meV. A rough mobility of 5000 cm²/Vs with the heavy mass gives a broadening $\hbar/\tau=0.51$ meV. At $k_z=0$ this exceeds the gap between A2 and B0 (0.36 meV axial, 0.19 meV with warping) and is smaller than the gap between B2 and A0 (0.81 meV axial, 0.76 meV with warping). In bulk, however, the $k_z=0$ energies are not all subband bottoms, as the last paragraph shows, so these gaps alone do not decide what is resolved. Acceptors in GaAs bind holes by a few tens of meV, so at this temperature thermal holes are frozen out. The free-hole levels can still be filled by holes created with light, or be probed by transitions between the valence and conduction bands, where the electron-hole attraction, absent here, shifts the lines further.

The lowest level of the axial model, followed from $k_z=0$ to $3/l$, has its minimum at $k_z=0$, so for these parameters the bottom of the four-band hole spectrum is the B2 level found in (f). The margin is small. B2, A0 and B0 have their minima at $k_z=0$, but A2 bends downwards and reaches 1.41 meV near $k_z=1/l$, only 0.07 meV above B2 (0.09 meV with warping). This is about the size of the split-off shift of A2, so for real GaAs the ordering of these two minima is not settled by this model. The remaining values are listed in the numerical output.

## Values computed for the example and the checks

```
g1, g2, g3 = 7.0, 2.1, 2.9; kappa = 1.2; q = 0.02
gbar = 2.500; dropped (g3-g2)/2 = 0.400
field = 10.0 T; magnetic length = 8.113 nm
w0 = hbar e B/m0 = 1.1577 meV
gap, split-off, Ep = 1.52, 0.34, 26.0 eV
block A n=2: top 6.4175, low 11.6475, off -6.1237 w0
block B n=2: top 3.0525, low 20.8825, off -6.1237 w0
level (+ or - root): energy in w0, energy in meV
 A n=0 + uncoupled: 1.8475 w0, 2.139 meV
 A n=1 + uncoupled: 6.7475 w0, 7.811 meV
 B n=0 + uncoupled: 2.6825 w0, 3.105 meV
 B n=1 + uncoupled: 11.7825 w0, 13.640 meV
 A n=2 - coupled: 2.3738 w0, 2.748 meV
 B n=2 - coupled: 1.1519 w0, 1.334 meV
 A n=3 - coupled: 5.4134 w0, 6.267 meV
 B n=3 - coupled: 3.6760 w0, 4.256 meV
 A n=2 + coupled: 15.6912 w0, 18.165 meV
 B n=2 + coupled: 22.7831 w0, 26.375 meV
spurious minus roots at n=0, 1 (w0):
 A: -11.7825, -2.6825
 B: -6.7475, -1.8475
plus-ladder spacings 0-1, 1-2, 2-3, 3-4 (w0):
 A: 4.900, 8.944, 10.960, 11.464
 B: 9.100, 11.001, 11.476, 11.633
large-n spacing: heavy 2.1875, light 11.8125 w0
axial cyclotron mass: heavy 0.4571, light 0.0847 m0
cubic cyclotron mass: heavy 0.4836, light 0.0846 m0
four lowest levels: B2 1.334, A0 2.139, A2 2.748, B0 3.105 meV
shifts in meV: warping; split-off; split-off + conduction
 A n=0 +: -0.0996; -0.0000; -0.0000
 A n=1 +: -0.4237; -0.0329; -0.0516
 B n=0 +: -0.2710; -0.0000; +0.0000
 B n=1 +: +0.5462; -0.0000; -0.0875
 A n=2 -: -0.0994; -0.0615; -0.0662
 B n=2 -: -0.0529; -0.0004; -0.0007
 A n=3 -: -0.2598; -0.0882; -0.0951
 B n=3 -: -0.1428; -0.0000; -0.0005
smallest axial weight in warped states = 0.886
warping, basis 40 to 60: largest change = 1.4e-13 meV
lowest level: minimum at kz = 0.0000 1/nm
 depth below its kz=0 value = 0.0000 meV
kT at 4.2 K = 0.362 meV
mobility = 5000 cm2/Vs; hbar/tau (heavy) = 0.506 meV
mobility times field = 5.00
grid test: largest error in 14 levels = 1.5e-13 w0
```
